# Secant-Squared Emitter Current Crowding in a Bipolar Transistor with Two Base Contacts

## A stripe with uniform base current

Take an npn transistor whose emitter is a long stripe of width $W$ and length $L$. The coordinate $x$ runs across the stripe from $-W/2$ to $W/2$. A base contact lies beyond each edge, and both contacts are at the same potential. Holes enter the base from the two sides, flow sideways under the emitter, and are used up on the way by recombination and by injection back into the emitter. Let $J_B$ be the hole current used up per unit emitter area. This is the base-current density, counted positive.

Suppose first that $J_B$ is the same everywhere under the emitter. Let $K(x)$ be the lateral hole current per unit length of stripe, positive toward $+x$. By symmetry $K(0)=0$. A strip between $x$ and $x+dx$ receives $K(x)$, passes on $K(x+dx)$, and uses up $J_B\,dx$, so in steady state

$$\frac{dK}{dx}=-J_B,\qquad K=-J_Bx .$$

On the right half $K$ is negative: the holes move toward the centre, as they should.

The base under the emitter has sheet resistance $R_s$, the resistance of a square of the layer. Ohm's law for the base potential $\phi(x)$ is

$$K=-\frac{1}{R_s}\frac{d\phi}{dx}.$$

Hence $d\phi/dx=R_sJ_Bx$, and one integration gives

$$\phi(x)-\phi(0)=\tfrac12R_sJ_Bx^2,\qquad
\phi(W/2)-\phi(0)=\tfrac18R_sJ_BW^2 .$$

The total base current is $I_B=J_BWL$, so the edge-to-centre voltage can also be written $R_sI_BW/(8L)$. Take $R_s=35.09$ kΩ per square, $I_B=0.4$ mA, $W=20$ µm and $L=1$ mm, for which $W/L=0.020$. Then

$$\frac{(35.09\ \text{k}\Omega)(0.4\ \text{mA})(0.020)}{8}=35.09\ \text{mV}.$$

The thermal voltage $V_T=k_BT/q$ is 25.85 mV at 300 K. A junction current grows by a factor $e$ for each $V_T$, so a voltage difference of 35 mV contradicts the uniform current from which it was computed. The uniform picture holds only when $R_sJ_BW^2/8\ll V_T$. Beyond that, current and potential must be found together.

## Letting the current follow the potential

The general case rests on these assumptions:

- The state is steady, the temperature is uniform, and nothing varies along $L$.
- The neutral base is thin compared with $W$, so $\phi$ depends on $x$ alone.
- $R_s$ is uniform, which requires the injected electron density to be small compared with the hole density.
- The emitter is an equipotential.
- All the base current is used up under the emitter, none at its edges.
- Base and emitter current densities both vary as $\exp(\phi/V_T)$, so the current gain $\beta=J_C/J_B$ is constant.

Here $J_C$ is the collector-current density and $J_E=J_C+J_B=(\beta+1)J_B$ the emitter-current density, all taken as positive magnitudes. For a pnp transistor the signs of currents and voltages reverse and the result is the same.

Measure the potential from the centre in units of $V_T$:

$$u(x)=\frac{\phi(x)-\phi(0)}{V_T},\qquad J_B(x)=J_B(0)\,e^{u}.$$

Differentiating Ohm's law and inserting the hole balance gives

$$\frac{d^2\phi}{dx^2}=-R_s\frac{dK}{dx}=R_sJ_B(x).$$

Division by $V_T$ yields

$$u''=\frac{R_sJ_B(0)}{V_T}\,e^u\equiv 2k^2e^u,$$

which defines

$$\boxed{k^2=\frac{R_sJ_B(0)}{2V_T}=\frac{qR_sJ_B(0)}{2k_BT}}$$

The density here is the central base-current density. In terms of the central emitter-current density, $J_B(0)=J_E(0)/(\beta+1)$, so a larger gain reduces $k$ at given emitter current. The factor 2 in the definition is chosen so that $k$ will multiply $x$ without a numerical factor.

The conditions at the centre are $u(0)=0$, by definition, and $u'(0)=0$, because no lateral current crosses the symmetry line.

To integrate once, multiply the equation by $u'$. Each side is then a derivative:

$$\frac{d}{dx}\left(\tfrac12u'^2\right)=\frac{d}{dx}\left(2k^2e^u\right)
\quad\Rightarrow\quad u'^2=4k^2e^u+C .$$

At the centre $0=4k^2+C$, so $C=-4k^2$ and

$$u'^2=4k^2(e^u-1).$$

Since $u''>0$ and $u'(0)=0$, the slope $u'$ is positive for $x>0$, and there

$$u'=2k\sqrt{e^u-1}.$$

Now set $e^{-u/2}=\cos\theta$ with $0\le\theta<\pi/2$. This is permitted because $u\ge0$. Then

$$u=-2\ln\cos\theta,\qquad u'=2\tan\theta\;\theta',\qquad
\sqrt{e^u-1}=\sqrt{\sec^2\theta-1}=\tan\theta .$$

The first-order equation becomes $2\tan\theta\,\theta'=2k\tan\theta$. For $x>0$ we have $u>0$, hence $\tan\theta>0$, and we may divide by it: $\theta'=k$. With $\theta(0)=0$ this gives $\theta=kx$. The left half follows by symmetry. Therefore

$$u=-2\ln\cos kx,\qquad \boxed{J_E(x)=J_E(0)\sec^2kx}$$

and $J_B$ and $J_C$ have the same shape. Substitution confirms it: $u'=2k\tan kx$ and $u''=2k^2\sec^2kx=2k^2e^u$. The solution is finite across the whole stripe only if

$$z\equiv\frac{kW}{2}<\frac{\pi}{2}.$$

We call $z$ the crowding angle. The edge density exceeds the central one by the factor $\sec^2z$.

## Fixing the wavenumber from the terminal current

The central density is not set directly from outside; the terminal current is. Integrate over the stripe:

$$I_B=L\int_{-W/2}^{W/2}J_B(0)\sec^2kx\,dx=\frac{2LJ_B(0)}{k}\tan z .$$

Insert $J_B(0)=2V_Tk^2/R_s$ and then $k=2z/W$:

$$I_B=\frac{4V_TLk}{R_s}\tan z=\frac{8V_TL}{R_sW}\,z\tan z .$$

Thus

$$z\tan z=s,\qquad s=\frac{R_sI_BW}{8V_TL}.$$

The number $s$ is the voltage of the uniform case divided by $V_T$. The derivative of $z\tan z$ is $\tan z+z\sec^2z>0$, and the function rises from 0 to infinity on $(0,\pi/2)$. Each positive current therefore gives one crowding angle.

Two further quantities follow. The edge-to-centre voltage is

$$\Delta\phi=-2V_T\ln\cos z .$$

The effective width is that of a stripe which would carry the same current at the edge density throughout:

$$W_{\rm eff}=\frac{I_B}{LJ_B(W/2)}
=\frac{2\tan z}{k}\cos^2z=W\,\frac{\sin z\cos z}{z}.$$

## First limit: weak crowding

For small $z$, $\tan z\simeq z+z^3/3$ and $-2\ln\cos z\simeq z^2+z^4/6$. The current relation reads $s\simeq z^2+z^4/3$, which inverts to $z^2\simeq s-s^2/3$. Then

$$\frac{\Delta\phi}{V_T}\simeq\left(s-\frac{s^2}{3}\right)+\frac{s^2}{6}=s-\frac{s^2}{6}.$$

The leading term is the uniform-current result. The correction is negative because crowding lets more of the current leave near the edges, so less of it crosses the full resistance.

The sign holds for all $z$ in the allowed range. The difference $z\tan z+2\ln\cos z$ vanishes at $z=0$, and its derivative is

$$z\sec^2z-\tan z=\frac{z-\sin z\cos z}{\cos^2z}>0 .$$

At fixed total base current, the uniform estimate is thus an upper bound on the voltage in this model.

## Second limit: strong crowding

As the current grows, $z$ approaches $\pi/2$. The central density is

$$J_B(0)=\frac{2V_T}{R_s}\left(\frac{2z}{W}\right)^2<\frac{2\pi^2V_T}{R_sW^2}.$$

It saturates, and further current goes to the edges. To see how the total grows, use the edge density $J_{B,e}=J_B(0)/\cos^2z$. The definition of $k$ gives $k/\cos z=\sqrt{R_sJ_{B,e}/(2V_T)}$, so

$$\frac{I_B}{L}=\frac{4V_T}{R_s}\,\frac{k}{\cos z}\,\sin z
=2\sin z\sqrt{\frac{2V_TJ_{B,e}}{R_s}} .$$

Let $V$ be the voltage between the base at the stripe edge and the emitter, so that $J_{B,e}\propto e^{V/V_T}$. When $\sin z\to1$, the current grows as $e^{V/2V_T}$. The stripe then acts as two edge strips, each of effective width $\sqrt{2V_T/(R_sJ_{B,e})}$, which no longer depends on $W$.

The passage between the two regimes can be followed. Taking logarithms of the last formula,

$$\frac{d\ln I_B}{d(V/V_T)}=\frac12+\cot z\,\frac{dz}{d\ln J_{B,e}} .$$

From $z/\cos z\propto\sqrt{J_{B,e}}$ we get $(1/z+\tan z)\,dz=\tfrac12\,d\ln J_{B,e}$, hence

$$\frac{d\ln I_B}{d(V/V_T)}=\frac12\left[1+\frac{\cot z}{1/z+\tan z}\right].$$

This is 1 for $z\to0$ and $1/2$ for $z\to\pi/2$. At $z=1.5$ it is 0.502. A numerical chain of resistors and diodes, solved from Kirchhoff's laws with the edge density belonging to $z=1.5$, gave the same slope, 0.502. Its central density was 0.912 of the upper bound, as $(2z/\pi)^2$ requires.

## Unequal contacts

Let the two edge potentials differ, but let both contacts still feed current inward. Then $K>0$ at the left edge and $K<0$ at the right. Since $dK/dx=-J_B<0$, there is one point $x_0$ where $K=0$. The derivation used the centre only as the place where $u'=0$, so it can be repeated from $x_0$:

$$J_E(x)=J_E(x_0)\sec^2[k(x-x_0)],\qquad k^2=\frac{R_sJ_B(x_0)}{2V_T}.$$

Lowering the right edge of the example stripe by 12.93 mV, with the left edge held fixed, moved the minimum 1.09 µm to the right in the resistor–diode chain. The profile followed the shifted law within one part in $10^4$.

If the right contact carries no current, $K=0$ at that edge and $x_0=W/2$. The stripe is then half of a symmetric stripe of width $2W$ carrying $2I_B$. Its angle $z_1=kW$ obeys

$$z_1\tan z_1=\frac{R_s(2I_B)(2W)}{8V_TL}=4s .$$

For the same stripe and total base current, removing one contact quadruples the number that controls crowding.

## A silicon carbide power transistor

The parameters are rough typical values for a 4H-SiC npn transistor. The material matters because aluminium acceptors in it are deep, and at room temperature few of them are ionized. Let $N_A=4\times10^{17}$ cm$^{-3}$, the acceptor energy $E_A=0.20$ eV, its degeneracy factor $g=4$, and the hole density-of-states mass one electron mass. That mass gives $N_v=2(2\pi m_hk_BT/h^2)^{3/2}=2.509\times10^{19}$ cm$^{-3}$. Without injected electrons, neutrality requires

$$p=\frac{N_A}{1+g(p/N_v)e^{E_A/k_BT}} .$$

The solution is $p=3.18\times10^{16}$ cm$^{-3}$, so 7.9% of the acceptors are ionized. With in-plane hole mobility $\mu_p=80$ cm$^2$/Vs and neutral base thickness $t=0.7$ µm,

$$R_s=\frac{1}{qp\mu_pt}=35.09\ \text{k}\Omega\text{ per square}.$$

The stripe is the one used at the start, 20 µm by 1 mm with $I_B=0.4$ mA. The mean base-current density is 2 A/cm$^2$, and with $\beta=50$ the mean collector-current density is 100 A/cm$^2$. The control number is

$$s=\frac{35.09\ \text{mV}}{25.85\ \text{mV}}=1.357,$$

and $z\tan z=1.357$ gives $z=0.957$. Hence

$$k=\frac{2z}{W}=\frac{2(0.957)}{20\ \mu\text{m}}=0.0957\ \mu\text{m}^{-1},
\qquad J_B(0)=\frac{2V_Tk^2}{R_s}=1.35\ \text{A/cm}^2 .$$

The edge-to-centre ratio is $\sec^2z=3.01$. Multiplying the base densities by $\beta+1=51$, the emitter density is 69 A/cm$^2$ at the centre and 207 A/cm$^2$ at the edges. The voltage is $V_T\ln3.01=28.5$ mV, below the 35.1 mV of the uniform estimate. The effective width is 9.8 µm, about half the stripe. The central base density stands at 37% of its upper bound, 3.6 A/cm$^2$.

As a test, the resistor–diode chain was given the same $R_s$ and $V_T$ and the edge density 4.064 A/cm$^2$ at both ends. It returned a base current of 0.400000 mA. Its profile differed from the secant-squared law, with $k$ taken from the chain's own central density, by at most $3.6\times10^{-7}$ of the local value.

## What the model leaves out

**Injected electrons.** In low injection the electron density at the emitter side of the base is $n=J_Ct/(qD_n)$. The vertical electron mobility of 300 cm$^2$/Vs sets $D_n$ through $D_n=\mu_nV_T$. At the stripe edge $n$ is 0.36 of the equilibrium hole density, which is not small. Neutrality then adds holes, which lowers the local resistance, and the junction fixes the product $np$ instead of $n$ alone. A numerical solution with both changes, a constant gain $J_C/J_B=50$, a linear electron profile in depth and $J_C=qD_nnp/\int p\,dy$, where $y$ is depth and $n$ and $p$ in the numerator are taken at the emitter side, lowers the ratio from 3.01 to 2.75. Constant gain is a simplification here. If the base current follows $np$, as injection back into the emitter does, the gain falls toward the edges. The collector ratio then changes by only about 0.01, while the base-current ratio is about 2.88. The strong-crowding limit is therefore a property of the model and not a prediction for this device: raising the edge density threefold would already make the low-injection estimate of $n$ exceed the equilibrium hole density.

**Emitter contact resistance.** A contact resistivity of $10^{-5}$ Ω cm$^2$ takes more voltage where the current is larger, and so opposes crowding. Alone it gives a ratio of 2.89. Together with the injected electrons it gives 2.66, which is 12% below the simple result. Replacing the linear electron profile by the one that solves the transport equation in depth lowers the two ratios that include injected electrons by about 0.006.

**Non-ideal base current.** Let $J_B\propto e^{\phi/(mV_T)}$ while $J_C\propto e^{\phi/V_T}$. With $u=[\phi-\phi(0)]/(mV_T)$ the derivation is unchanged except that $V_T$ becomes $mV_T$ in $k^2$ and in $s$. The base current keeps its secant-squared shape, but $J_C=J_C(0)e^{mu}=J_C(0)\sec^{2m}kx$. For $m=1.5$ at the same total base current the angle is smaller, but the exponent is larger, and the collector ratio rises to 3.24.

**Lateral electron flow.** Electrons are denser near the edges and diffuse toward the centre, but the lateral field pulls them toward the edges. With lateral mobility $\mu$ and diffusivity $D=\mu V_T$, their particle flux toward $+x$ is $-D\,\partial n/\partial x+\mu n\,d\phi/dx$. In low injection, with weak recombination in the base, $n\propto e^{\phi/V_T}(1-y/t)$, so $\partial n/\partial x=(n/V_T)\,d\phi/dx$ and the two terms cancel. The electrons then cross the base vertically, and in low injection the profile needs no correction for lateral flow under the stripe. At the moderate injection of this example the cancellation is not exact. The remaining lateral flux reaches about 0.3% of the vertical one, and it changes the local collector density by less than 0.1%. The entry of 2% for lateral diffusion in the numerical output counts diffusion without this drift, so it is not a correction to the result. Spreading beyond the stripe edge is not included. Hole degeneracy is negligible here, since $p/N_v=0.0013$.

**Temperature.** At 450 K more acceptors are ionized. Assume that the hole mobility falls as $T^{-2.2}$ and the gain falls to 30, and hold the mean collector density at 100 A/cm$^2$. The sheet resistance drops to 20.4 kΩ per square, while the mean base density rises to 3.33 A/cm$^2$. Their product changes by only 3%, so the reduction of $s$ comes mostly from the larger $V_T$. The ratio falls to 2.15. With a gain that fell less, it would be lower still.

**Beside the real device.** Base sheet resistances of tens of kΩ per square and stripes some ten micrometres wide are, roughly, the regime of silicon carbide power transistors. Gain and contact resistivity vary widely between devices. The assumption of no loss at the edges is a doubtful one, because recombination at the surface beside the emitter can take a substantial part of the base current. That part never flows under the stripe. If it is 30% of the same terminal current, an assumed figure, $s$ is multiplied by 0.7 and the ratio becomes 2.27. Of the room-temperature corrections to the two-contact stripe examined in this section, this is the largest. The uncertainty of the material parameters can be larger still, because they set $R_s$. A hole density-of-states mass of 2.64 electron masses, a value also used for 4H-SiC, halves $R_s$ and gives a ratio of 1.85. An acceptor energy of 0.19 or 0.22 eV gives 2.58 or 4.38, and a compensating donor density of $2\times10^{16}$ cm$^{-3}$ gives 4.18. For a real device $R_s$ should be measured, and the digits above belong to the stated parameters only.

For design, write $s=R_s\bar J_BW^2/(8V_T)$, where $\bar J_B$ is the mean base-current density. At fixed $R_s$, $\bar J_B$ and temperature, halving the stripe width divides $s$ by four. The rule concerns crowding alone: a narrower stripe has more edge per area, and if edge recombination is strong, the gain will not stay fixed as the width is reduced.

The full set of values is in the numerical output.

## Table of computed values

```
Temperature: 300 K
Thermal voltage: 25.85 mV
Emitter width: 20 um
Emitter length: 1 mm
Neutral base thickness: 0.7 um
Acceptor density: 4e+17 cm^-3
Acceptor energy: 0.2 eV
Acceptor degeneracy factor: 4
Hole density-of-states mass: 1 electron masses
In-plane hole mobility: 80 cm2/Vs
Vertical electron mobility: 300 cm2/Vs
Current gain: 50
Mean base-current density: 2 A/cm2
Mean collector-current density: 100 A/cm2
Total base current: 0.4 mA
Valence-band density of states: 2.509e+19 cm^-3
Hole density: 3.176e+16 cm^-3
Ionized acceptor fraction: 0.0794
Base sheet resistance: 35.09 kOhm/sq
z tan z: 1.357
Crowding angle z: 0.9568 rad
Wavenumber k: 0.09568 um^-1
Central base-current density: 1.349 A/cm2
Edge base-current density: 4.064 A/cm2
Central emitter-current density: 68.79 A/cm2
Edge emitter-current density: 207.2 A/cm2
Edge-to-centre ratio: 3.013
Edge-to-centre voltage: 28.51 mV
Uniform-current voltage estimate: 35.09 mV
Effective emitter width: 9.843 um
Upper bound of central base density: 3.635 A/cm2
Ladder: largest relative profile error: 3.6e-07
Ladder: total base current: 0.400000 mA
Strong crowding: angle: 1.5 rad
Strong crowding: centre/bound: 0.9119
Strong crowding: d ln I / d(V/V_T): 0.5024
Unequal edges: right minus left voltage: -12.93 mV
Unequal edges: shift of minimum: 1.094 um
Edge injected electrons / equilibrium holes: 0.3604
Ratio with conductivity modulation: 2.754
Emitter contact resistivity: 1e-05 Ohm cm2
Ratio with contact resistance: 2.888
Ratio with modulation and contact: 2.657
Base-current ideality in variant: 1.5
Collector ratio with nonideal base current: 3.244
Fraction of base current lost at edges in variant: 0.3
Ratio with edge loss: 2.266
Lateral electron diffusion, relative edge effect: 0.02105
Hole density / valence density of states: 0.001266
Hot case: temperature: 450 K
Hot case: hole-mobility temperature exponent: -2.2
Hot case: current gain: 30
Hot case: mean base-current density: 3.333 A/cm2
Hot case: sheet resistance: 20.44 kOhm/sq
Hot case: crowding angle: 0.8199 rad
Hot case: edge-to-centre ratio: 2.148
```
